# Why donor binding peaks at a finite quantum-well width: verification in Python

```python
"""Binding energy of a donor at the centre of a finite quantum well.

Result under test: with equal masses and permittivity in well and barrier,
the binding energy Eb(L) exceeds the bulk value E0 at every finite width L,
returns to E0 for L -> 0 and L -> infinity, and so peaks at nonzero L.

Units: nm and meV.  Energies are measured from the barrier edge.
CT, CZ : hbar^2/(2 m) in the plane and across the well
E2     : e^2/(4 pi eps0 eps_r);  V0 : well depth
f(z)   : lowest subband state;  phi : donor factor, psi = f * phi
"""
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import eigsh
from scipy.special import erfcx

MT, MZ, EPS, V0 = 0.19, 0.92, 12.0, 150.0
HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21
CT, CZ = HB / MT, HB / MZ
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12
E2 = COUL / EPS
RY_T = E2**2 / (4 * CT)
A_T = 2 * CT / E2

# Gaussian exponents (1/nm^2), used for both the rho and z directions
EXPO = 0.006 * 2.8 ** np.arange(9)
NB = len(EXPO)
PAIR = EXPO[:, None] + EXPO[None, :]
PROD = EXPO[:, None] * EXPO[None, :]
GL_X, GL_W = np.polynomial.legendre.leggauss(14)


def nodes(width):
    """Quadrature on z >= 0 with a panel boundary at the well edge."""
    edges = np.concatenate(([0.0, width / 2], 0.025 * 2.0 ** np.arange(12)))
    edges = np.unique(edges)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    z = (mid[:, None] + half[:, None] * GL_X).ravel()
    return z, (half[:, None] * GL_W).ravel()


def subband(width, depth=V0):
    theta = width / 2 * np.sqrt(depth / CZ)
    x = brentq(lambda t: np.cos(t) - t / theta, 0, np.pi / 2, xtol=1e-14)
    k = 2 * x / width
    kappa = k * np.tan(x)
    return k, kappa, -CZ * kappa**2


def density(z, width, depth=V0):
    """Unnormalized f^2 and its derivative for z >= 0."""
    k, kappa, _ = subband(width, depth)
    outside = np.maximum(z - width / 2, 0)
    tail = np.cos(k * width / 2) ** 2 * np.exp(-2 * kappa * outside)
    inside = z < width / 2
    f2 = np.where(inside, np.cos(k * z) ** 2, tail)
    slope = np.where(inside, -k * np.sin(2 * k * z), -2 * kappa * tail)
    return f2, slope


def product(rho_part, z_part):
    return np.einsum("ac,bd->abcd", rho_part, z_part).reshape(NB**2, NB**2)


def matrices(z, w, f2, e2=E2, cz=CZ):
    """Overlap S and binding form B (attraction minus kinetic energy)."""
    gauss = np.exp(-PAIR[:, :, None] * z**2)
    z0 = gauss @ (w * f2)
    z2 = gauss @ (w * f2 * z**2)
    overlap = product(np.pi / PAIR, z0)
    kinetic = product(CT * 4 * PROD * np.pi / PAIR**2, z0)
    kinetic += product(np.pi / PAIR, cz * 4 * PROD * z2)
    root = np.sqrt(PAIR)[:, :, None]
    ring = np.pi**1.5 / root * erfcx(root * z)
    attract = (ring * (w * f2)).reshape(NB**2, -1)
    attract = attract @ gauss.reshape(NB**2, -1).T
    attract = attract.reshape(NB, NB, NB, NB).transpose(0, 2, 1, 3)
    attract = e2 * attract.reshape(NB**2, NB**2)
    return overlap, attract - kinetic


def largest(overlap, form):
    """Largest generalized eigenvalue, near-dependent functions removed."""
    scale = 1 / np.sqrt(np.diag(overlap))
    s_val, s_vec = eigh(overlap * np.outer(scale, scale))
    keep = s_val > 1e-8
    trans = scale[:, None] * s_vec[:, keep] / np.sqrt(s_val[keep])
    reduced = trans.T @ form @ trans
    val, vec = eigh((reduced + reduced.T) / 2)
    return val[-1], trans @ vec[:, -1]


def binding(width, depth=V0, e2=E2):
    z, w = nodes(width)
    return largest(*matrices(z, w, density(z, width, depth)[0], e2))


def binding_hard(width):
    """Same donor between infinitely high walls."""
    z, w = nodes(width)
    f2 = np.where(z < width / 2, np.cos(np.pi * z / width) ** 2, 0)
    return largest(*matrices(z, w, f2))[0]


def bulk(e2=E2, cz=CZ):
    z, w = nodes(1.0)
    return largest(*matrices(z, w, np.ones_like(z), e2, cz))


def spread(width, depth=V0):
    """Mean |z| and barrier probability of the subband state."""
    z, w = nodes(width)
    weight = w * density(z, width, depth)[0]
    total = weight.sum()
    return weight @ z / total, weight[z > width / 2].sum() / total


def peak(depth):
    unit = np.sqrt(CZ / depth)
    res = minimize_scalar(lambda s: -binding(s, depth)[0],
                          bounds=(0.1 * unit, 6 * unit), method="bounded",
                          options={"xatol": 1e-3 * unit})
    return res.x, -res.fun


def tightest(depth):
    unit = np.sqrt(CZ / depth)
    return minimize_scalar(lambda s: spread(s, depth)[0],
                           bounds=(0.3 * unit, 6 * unit),
                           method="bounded").x


def grid_binding(potential, step=0.05, z_max=15.0):
    """Direct solution on a z grid, without the factor f in the basis."""
    n_z = int(round(z_max / step))
    z = (np.arange(n_z) + 0.5) * step
    v = potential(z)
    diag = np.full(n_z, 2 * CZ / step**2)
    diag[0] = CZ / step**2          # even state: zero slope at z = 0
    off = np.full(n_z - 1, -CZ / step**2)
    e_sub = eigh_tridiagonal(diag + v, off, eigvals_only=True,
                             select="i", select_range=(0, 0))[0]
    expo = 0.01 * 2.5 ** np.arange(9)
    p = expo[:, None] + expo[None, :]
    norm = np.sqrt(2 * expo / np.pi)
    nn = np.outer(norm, norm)
    s_val, s_vec = eigh(nn * np.pi / p)
    trans = s_vec / np.sqrt(s_val)
    kin = trans.T @ (nn * CT * 4 * np.outer(expo, expo)
                     * np.pi / p**2) @ trans
    root = np.sqrt(p)
    blocks = []
    for zi, vi in zip(z, v):
        ring = nn * E2 * np.pi**1.5 / root * erfcx(root * zi)
        blocks.append(kin + vi * np.eye(9) - trans.T @ ring @ trans)
    hop = sparse.diags([off, diag, off], [-1, 0, 1])
    ham = sparse.kron(hop, sparse.eye(9)) + sparse.block_diag(blocks)
    e_donor = eigsh(ham.tocsc(), k=1, sigma=-(V0 + 80.0), which="LM",
                    v0=np.ones(9 * n_z), return_eigenvectors=False)[0]
    return e_sub - e_donor, e_sub


# --- the radial Coulomb integral and the isotropic bulk limit
direct = quad(lambda r: 2 * np.pi * r * np.exp(-0.7 * r * r)
              / np.hypot(r, 0.6), 0, np.inf)[0]
formula = np.pi**1.5 / np.sqrt(0.7) * erfcx(np.sqrt(0.7) * 0.6)
assert abs(direct / formula - 1) < 1e-6
iso = bulk(cz=CT)[0]
assert abs(iso / RY_T - 1) < 3e-3   # finite Gaussian basis

E0, c0 = bulk()

# --- independent grid solution
grid_rows = []
for width in (0.4, 1.0, 4.0):
    got, e_sub = grid_binding(lambda z: np.where(z < width / 2, -V0, 0.0))
    ref = binding(width)[0]
    assert abs(got - ref) < 0.3     # grid step and finite bases
    assert abs(e_sub - subband(width)[2]) < 0.5
    grid_rows.append((width, ref, got))

# --- bounds and single maximum over a wide range of widths
scan = np.geomspace(0.05, 20, 50)
curve = np.array([binding(s)[0] for s in scan])
slack = 0.05                        # basis error in meV
for width, value in zip(scan, curve):
    e_delta = (V0 * width) ** 2 / (4 * CZ)
    assert E0 < value < 4 * RY_T
    assert value < E0 + V0 + subband(width)[2] + slack
    assert value < (np.sqrt(E0) + np.sqrt(e_delta)) ** 2 + slack
top = int(np.argmax(curve))
assert 0 < top < len(scan) - 1
assert np.all(np.diff(curve[:top + 1]) > 0)
assert np.all(np.diff(curve[top:]) < 0)

# --- both ends of the curve
plane = c0 @ product(np.pi / PAIR, np.ones((NB, NB))) @ c0 / 2
thin = 0.01
rise = (binding(thin)[0] - E0) / (V0 * thin)
assert abs(rise / plane - 1) < 0.05  # next order in width remains
wide = 20.0
eps_wide = V0 + subband(wide)[2]
assert abs(binding(wide)[0] - E0 - eps_wide) < 0.1

# --- peak, and the lower bound from the bulk donor state
L_pk, E_pk = peak(V0)
z, w = nodes(L_pk)
f2, df2 = density(z, L_pk)
S, B = matrices(z, w, f2)
trial = (c0 @ B @ c0) / (c0 @ S @ c0)
gauss = np.exp(-PAIR[:, :, None] * z**2)
push = product(np.pi / PAIR, -PAIR * (gauss @ (w * df2 * z)))
gain = CZ * (c0 @ push @ c0) / (c0 @ S @ c0)
assert gain > 0
assert abs(trial - E0 - gain) < 0.5  # bulk state is itself approximate
assert E0 < trial <= E_pk + 1e-3

# --- control: infinite walls remove the peak
table = [0.1, 0.2, 0.4, 0.7, 1.0, 1.5, 2.0, 3.0, 5.0, 10.0, 20.0]
hard = [binding_hard(s) for s in table]
assert np.all(np.diff(hard) < 0)
hard_thin = binding_hard(0.02)
assert hard[0] < hard_thin < 4 * RY_T
assert hard_thin > 0.97 * 4 * RY_T

# --- deeper wells: narrower, higher peak, closer to tightest subband state
depth_rows = []
for depth in (75.0, V0, 300.0, 15000.0):
    width, value = peak(depth)
    depth_rows.append((depth, width, value, tightest(depth)))
assert all(b[1] < a[1] and b[2] > a[2]
           for a, b in zip(depth_rows, depth_rows[1:]))
ratio = [r[1] / r[3] for r in depth_rows]
assert abs(ratio[-1] - 1) < abs(ratio[1] - 1)

# --- sizes of neglected effects
grade = 1.0                         # 10-90 % interface width, nm
soft = grade / (2 * np.arctanh(0.8))
soft_w = np.arange(0.4, 4.01, 0.3)
soft_e = []
for width in soft_w:
    soft_e.append(grid_binding(lambda z: -V0 / 2 * (
        np.tanh((z + width / 2) / soft)
        - np.tanh((z - width / 2) / soft)))[0])
i_soft = int(np.argmax(soft_e))
assert 0 < i_soft < len(soft_w) - 1
E_eps = binding(L_pk, e2=COUL / 13.0)[0]
E0_eps = bulk(e2=COUL / 13.0)[0]
c_pk = binding(L_pk)[1]
contact = c_pk.sum() ** 2 / c0.sum() ** 2   # f(0) = 1 in both cases
ROUGH_BULK = 45.0                   # rough measured size, meV
shift_bulk = ROUGH_BULK - E0
shift_well = shift_bulk * contact * 2 / 6   # two of six valleys
layer = 0.543 / 4                   # Si atomic layer spacing, nm
kt = sc.k / sc.e * 1e3

print(f"Inputs: m_t={MT}, m_z={MZ} m_e, eps_r={EPS}, V0={V0:.0f} meV")
print(f"Transverse Rydberg Ry_t = {RY_T:.2f} meV; a_t = {A_T:.2f} nm")
print(f"Isotropic bulk check (numerical) = {iso:.2f} meV")
print(f"Bulk donor binding E0 = {E0:.2f} meV")
print(f"Two-dimensional ceiling 4 Ry_t = {4 * RY_T:.2f} meV")
print("L nm | E1 meV | barrier % | <|z|> nm | Eb meV | Eb hard walls")
for width, e_hard in zip(table, hard):
    mean, leak = spread(width)
    print(f"{width:5.1f} {subband(width)[2]:8.2f} {100 * leak:7.2f} "
          f"{mean:7.3f} {binding(width)[0]:7.2f} {e_hard:7.2f}")
print(f"Hard walls at L = 0.02 nm: Eb = {hard_thin:.2f} meV")
mean, leak = spread(L_pk)
print(f"Peak: L = {L_pk:.2f} nm, Eb = {E_pk:.2f} meV")
print(f"Peak ratio Eb/E0 = {E_pk / E0:.2f}")
print(f"At peak: E1 = {subband(L_pk)[2]:.2f} meV, <|z|> = {mean:.3f} nm")
print(f"At peak: barrier probability = {100 * leak:.1f} %")
print(f"At peak: lower bound from bulk state = {trial:.2f} meV")
print(f"At peak: E0 + gain integral = {E0 + gain:.2f} meV")
print(f"Bulk plane density P0(0) = {plane:.4f} 1/nm")
print(f"Initial slope/V0, from Eb at 0.01 nm = {rise:.4f} 1/nm")
print(f"At L = 20 nm: E0 + eps1 = {E0 + eps_wide:.2f} meV")
print("Grid check: L nm | factorized Eb meV | direct grid Eb meV")
for row in grid_rows:
    print(f"{row[0]:5.1f} {row[1]:8.2f} {row[2]:8.2f}")
print("V0 meV | peak L nm | peak Eb meV | L of least <|z|> nm | ratio")
for row, rat in zip(depth_rows, ratio):
    print(f"{row[0]:7.0f} {row[1]:7.3f} {row[2]:7.2f} "
          f"{row[3]:7.3f} {rat:6.2f}")
print(f"Graded interfaces, 10-90 % width = {grade:.1f} nm:")
print(f"  highest Eb on 0.3 nm scan = {soft_e[i_soft]:.2f} meV")
print(f"  at L = {soft_w[i_soft]:.1f} nm")
print(f"With eps_r = 13: Eb at same L = {E_eps:.2f} meV")
print(f"With eps_r = 13: bulk E0 = {E0_eps:.2f} meV")
print(f"Contact density, peak/bulk = {contact:.2f}")
print(f"Rough bulk binding used = {ROUGH_BULK:.0f} meV")
print(f"Short-range shift, bulk six valleys = {shift_bulk:.0f} meV")
print(f"Short-range shift, well two valleys = {shift_well:.0f} meV")
print(f"Peak width in atomic layers = {L_pk / layer:.1f}")
print(f"Thermal energy: 4 K = {4 * kt:.2f}, 300 K = {300 * kt:.1f} meV")
print("checks complete")
```

It prints:

```
Inputs: m_t=0.19, m_z=0.92 m_e, eps_r=12.0, V0=150 meV
Transverse Rydberg Ry_t = 17.95 meV; a_t = 3.34 nm
Isotropic bulk check (numerical) = 17.95 meV
Bulk donor binding E0 = 28.18 meV
Two-dimensional ceiling 4 Ry_t = 71.81 meV
L nm | E1 meV | barrier % | <|z|> nm | Eb meV | Eb hard walls
  0.1    -1.34   98.22   2.778   32.86   69.45
  0.2    -5.18   93.24   1.414   36.49   67.50
  0.4   -18.29   77.51   0.760   41.28   64.18
  0.7   -42.76   52.74   0.522   44.49   60.19
  1.0   -64.80   34.95   0.463   45.30   56.98
  1.5   -91.16   18.57   0.465   44.69   52.74
  2.0  -107.68   10.80   0.508   43.35   49.43
  3.0  -125.47    4.53   0.630   40.55   44.53
  5.0  -138.89    1.33   0.911   36.34   38.47
 10.0  -146.66    0.21   1.646   31.42   32.05
 20.0  -149.08    0.03   3.131   29.11   29.21
Hard walls at L = 0.02 nm: Eb = 71.20 meV
Peak: L = 1.05 nm, Eb = 45.32 meV
Peak ratio Eb/E0 = 1.61
At peak: E1 = -68.17 meV, <|z|> = 0.459 nm
At peak: barrier probability = 32.6 %
At peak: lower bound from bulk state = 43.97 meV
At peak: E0 + gain integral = 43.97 meV
Bulk plane density P0(0) = 0.3493 1/nm
Initial slope/V0, from Eb at 0.01 nm = 0.3454 1/nm
At L = 20 nm: E0 + eps1 = 29.11 meV
Grid check: L nm | factorized Eb meV | direct grid Eb meV
  0.4    41.28    41.29
  1.0    45.30    45.30
  4.0    38.20    38.20
V0 meV | peak L nm | peak Eb meV | L of least <|z|> nm | ratio
     75   1.411   41.49   1.708   0.83
    150   1.053   45.32   1.207   0.87
    300   0.773   49.24   0.854   0.91
  15000   0.118   65.73   0.121   0.98
Graded interfaces, 10-90 % width = 1.0 nm:
  highest Eb on 0.3 nm scan = 43.56 meV
  at L = 1.3 nm
With eps_r = 13: Eb at same L = 39.39 meV
With eps_r = 13: bulk E0 = 24.01 meV
Contact density, peak/bulk = 2.77
Rough bulk binding used = 45 meV
Short-range shift, bulk six valleys = 17 meV
Short-range shift, well two valleys = 16 meV
Peak width in atomic layers = 7.8
Thermal energy: 4 K = 0.34, 300 K = 25.9 meV
checks complete
```
